# Why the Spectral Weight of Projected Electrons Is Not One

Take a single site that is never doubly occupied. It is empty with probability $x$, and it holds an up or a down electron with probability $(1-x)/2$ each. An up electron can be removed if one is there, with probability $(1-x)/2$. One can be added if the site is empty, with probability $x$. The two probabilities add up to

$$\frac{1-x}{2}+x=\frac{1+x}{2},$$

which is less than one unless the site is always empty. What is missing is the attempt to add an up electron to a site that holds a down electron. It has probability $(1-x)/2$, and the exclusion of double occupancy forbids it. If double occupancy were allowed at an energy cost $U$, this process would return at an energy near $U$, and the sum would be one.

## The belief and its appeal

The belief is that an electron spectral function integrates to one at every momentum, whatever the interaction. For true electrons this is correct. On a lattice of $L$ sites with one orbital each, let $c_{k\sigma}=L^{-1/2}\sum_j e^{-ikr_j}c_{j\sigma}$, and define at zero temperature

$$A_{k\sigma}(\omega)=\sum_m|\langle m|c^\dagger_{k\sigma}|0\rangle|^2\,\delta(\omega-E_m+E_0)+\sum_m|\langle m|c_{k\sigma}|0\rangle|^2\,\delta(\omega-E_0+E_m).$$

The first sum describes addition and the second removal. Integration over $\omega$ removes the delta functions, and completeness of the states $|m\rangle$ gives

$$\int A_{k\sigma}(\omega)\,d\omega=\langle c_{k\sigma}c^\dagger_{k\sigma}+c^\dagger_{k\sigma}c_{k\sigma}\rangle=1 .$$

The Hamiltonian has dropped out, so the result looks safe for any model. But two facts were used: completeness and the canonical anticommutator. In a model such as the $t$-$J$ model, completeness survives within the allowed space. The anticommutator does not.

## The algebra of projected electrons

Let $P$ project onto configurations without doubly occupied sites, and let $\tilde c_{i\sigma}=Pc_{i\sigma}P$. In the allowed space each site has three states, $0,\uparrow,\downarrow$. The Hubbard operator $X_i^{ab}$ turns state $b$ of site $i$ into state $a$, so $\tilde c_{i\sigma}=X_i^{0\sigma}$ and $\tilde c^\dagger_{i\sigma}=X_i^{\sigma0}$. Write $\bar\sigma$ for the spin opposite to $\sigma$.

On one site, $\tilde c_{i\sigma}\tilde c^\dagger_{i\sigma}$ fills an empty site and empties it again, which gives $X_i^{00}$. In the other order the product is $X_i^{\sigma\sigma}$. The three states exhaust the site, $X_i^{00}+X_i^{\uparrow\uparrow}+X_i^{\downarrow\downarrow}=1$, and therefore

$$\{\tilde c_{i\sigma},\tilde c^\dagger_{i\sigma}\}=X_i^{00}+X_i^{\sigma\sigma}=1-n_{i\bar\sigma}.$$

On different sites, note that within the allowed space $\tilde c_{i\sigma}$ acts as $c_{i\sigma}(1-n_{i\bar\sigma})$, which never leads out of that space. This is one fermion operator times an even factor on the same site. Two such operators on different sites anticommute, so $\{\tilde c_{i\sigma},\tilde c^\dagger_{j\sigma}\}=0$ for $i\neq j$.

The spins no longer decouple either. On one site $X^{0\uparrow}X^{\downarrow0}=0$, while $X^{\downarrow0}X^{0\uparrow}=X^{\downarrow\uparrow}$, so $\{\tilde c_{i\uparrow},\tilde c^\dagger_{i\downarrow}\}$ is a spin flip and not zero.

In momentum space only the terms with equal sites remain:

$$\{\tilde c_{k\sigma},\tilde c^\dagger_{k\sigma}\}=\frac1L\sum_{ij}e^{-ik(r_i-r_j)}\{\tilde c_{i\sigma},\tilde c^\dagger_{j\sigma}\}=\frac1L\sum_i(1-n_{i\bar\sigma}).$$

The expectation value is the total weight,

$$W_\sigma=1-n_{\bar\sigma}=x+n_\sigma ,$$

with $n_\sigma$ the density per site and $n_\uparrow+n_\downarrow=1-x$. It is the same at every momentum and for every Hamiltonian that acts within the allowed space. Averaged over momentum, removal has weight $L^{-1}\sum_i\langle X_i^{\sigma\sigma}\rangle=n_\sigma$ and addition has $L^{-1}\sum_i\langle X_i^{00}\rangle=x$.

The value $(1+x)/2$ needs one more condition, equal spin populations $n_\uparrow=n_\downarrow=(1-x)/2$. In a fully up-polarized state $W_\uparrow=1$ and $W_\downarrow=x$: up electrons meet no obstacle, and down electrons can only enter holes. The sum over both spins is $1+x$ in either case.

At $x\to1$ the lattice is nearly empty, the projection hardly matters, and the weight tends to one. At $x=0$ nothing can be added, and the weight $1/2$ is all removal.

## Six sites, four electrons

Consider a ring of six sites with hopping $t$, the unit of energy, and exchange $J\sum(\mathbf S_i\cdot\mathbf S_j-n_in_j/4)$ between neighbours, with $J=0.4t$. The hopping on the bond that closes the ring has the opposite sign. This antiperiodic boundary makes the allowed momenta odd multiples of $\pi/6$. Four electrons give $x=1-4/6=1/3$, and the ground state with two electrons of each spin is a singlet. Summing the poles from exact diagonalization gives, per spin:

| $k$ | removal | addition | total |
|---|---|---|---|
| $\pi/6$ | 0.6539 | 0.0127 | 0.6667 |
| $\pi/2$ | 0.1902 | 0.4764 | 0.6667 |
| $5\pi/6$ | 0.1558 | 0.5108 | 0.6667 |

The momenta $-k$ repeat these rows. The division between removal and addition varies strongly with $k$, but the total stays at $(1+1/3)/2=2/3$. The mean removal weight is $(0.6539+0.1902+0.1558)/3=0.3333$, which is $n_\sigma$.

Since the addition weight cannot be negative, the momentum occupation in the projected model obeys $n_{k\sigma}\le W_\sigma$, which is $(1+x)/2$ for equal spin populations. This ceiling does not bind the electrons of a Hubbard model at finite $U$. The value 0.6539 at $k=\pi/6$ would look like a state two-thirds full if the ceiling were one. It is in fact 98% of the largest value allowed.

Rescaling the spectrum to unit area does not help. The occupied fraction of the weight is $(1-x)/(1+x)=0.5$ here, whereas the density per spin is $0.3333$. A chemical potential found by filling a rescaled spectrum would belong to the wrong number of electrons.

With two up electrons and one down, $x=1/2$ and $(1+x)/2=0.75$. The computed weights are 0.8333 for up and 0.6667 for down, as $1-n_{\bar\sigma}$ requires with $n_\downarrow=1/6$ and $n_\uparrow=1/3$.

## What happens to Dyson's equation

The Green's function is $\tilde G_k(z)=\int A_{k\sigma}(\omega)/(z-\omega)\,d\omega$. Expanding $1/(z-\omega)$ for large $|z|$ gives $\tilde G_k(z)=W_\sigma/z+O(z^{-2})$. If one insists on the ordinary form $\tilde G_k=1/(z-\varepsilon_k-\Sigma_k)$, then

$$\Sigma_k(z)=z-\varepsilon_k-\frac{1}{\tilde G_k(z)}=z\left(1-\frac1{W_\sigma}\right)+O(1).$$

For equal spin populations the bracket is $1-2/(1+x)=-(1-x)/(1+x)$. The self-energy then grows without limit, and an approximation with a bounded $\Sigma$ restores unit weight and breaks the sum rule. At $z=1000\,i\,t$ a direct linear solve for the ring gives $\mathrm{Re}\,z\tilde G=0.66667$ and $\mathrm{Re}\,\Sigma/z=-0.50000$. Writing $\tilde G_k=W_\sigma/(z-M_k)$ puts the weight in the numerator and leaves $M_k$ bounded at high frequency.

## Where the missing weight goes

The Hubbard model keeps double occupancy and charges $U$ for it:

$$H=T+UD,\qquad T=\sum_{ij\sigma}h_{ij}c^\dagger_{i\sigma}c_{j\sigma}.$$

Here $D$ counts doubly occupied sites, and the real symmetric $h_{ij}$ is $-t$ between neighbours ($+t$ on the closing bond). Its electrons are canonical, so their total weight is one. The question is how much lies at low energy when $U\gg t$ and there is at most one electron per site on average.

Split $T=T_0+T_1+T_{-1}$, where $T_m$ changes $D$ by $m$, so that $[T_m,D]=-mT_m$. Let $S=(T_1-T_{-1})/U$. Then $[S,UD]=-T_1-T_{-1}$, which cancels the terms of order $t$ that change $D$ in $e^SHe^{-S}$. Low-energy states are therefore $e^{-S}|\phi\rangle$ to first order in $t/U$, with no doublon in $|\phi\rangle$. Between such states the creator acts as

$$P e^{S}c^\dagger_{i\sigma}e^{-S}P\simeq Pc^\dagger_{i\sigma}P+P[S,c^\dagger_{i\sigma}]P .$$

In the commutator, $c^\dagger_{i\sigma}SP=c^\dagger_{i\sigma}T_1P/U$ contains a doublon that a creator cannot remove, so the left $P$ gives zero. In the other order $PT_1=0$, and what remains is $-PT_{-1}c^\dagger_{i\sigma}P/U$. The electron lands on an occupied site, and the doublon then breaks up.

The addition weight averaged over momentum equals the average over sites. To first order it is

$$x-\frac{1}{LU}\sum_i\left[\langle\tilde c_{i\sigma}\,T_{-1}c^\dagger_{i\sigma}\rangle+\text{c.c.}\right].$$

After $c^\dagger_{i\sigma}$ has made a doublon on site $i$, $T_{-1}$ moves one of its electrons to an empty site $j$. If the $\sigma$ electron leaves, site $i$ holds $\bar\sigma$, and $\tilde c_{i\sigma}$ gives zero. If the $\bar\sigma$ electron leaves, the product is

$$c_{i\sigma}\,h_{ji}c^\dagger_{j\bar\sigma}c_{i\bar\sigma}\,c^\dagger_{i\sigma}=h_{ji}c^\dagger_{j\bar\sigma}c_{i\bar\sigma}\,c_{i\sigma}c^\dagger_{i\sigma}.$$

There is no sign, because $c_{i\sigma}$ passes two fermion operators. The last pair equals one, since site $i$ held no $\sigma$ electron at first. The sum over $i$ and $j$ is $K_{\bar\sigma}$, the kinetic energy of the opposite spin in the projected space. It is real, so the complex conjugate doubles it.

The total removal weight of true electrons is $n_\sigma$, and the next section shows that its loss to high energy is much smaller than $t/U$. For equal spin populations the low-energy weight is thus

$$W^{\rm low}_\sigma=\frac{1+x}{2}-\frac{2K_{\bar\sigma}}{LU}+O\!\left(\frac{t^2}{U^2}\right).$$

As $U\to\infty$ the projected hopping is the whole Hamiltonian. It has zero trace, so its lowest eigenvalue is negative whenever holes can move. In a singlet each spin has half of it, and $K_{\bar\sigma}<0$. The correction is then positive: a finite $U$ puts more weight at low energy than the projected sum rule says. At $x=0$ nothing moves in the projected space, and this term vanishes.

On the ring the lowest level at $U=\infty$ is degenerate: a singlet shares it with the fully polarized multiplet. A large finite $U$ selects the singlet, which is the $|\phi\rangle$ used from here on. It has $K_{\bar\sigma}=-1.73205\,t$, and the coefficient of $t/U$ is $2\times1.73205/6=0.57735$. Diagonalizing the Hubbard model and dividing the poles at $|\omega|=U/2$ gives:

| $U/t$ | low | high |
|---|---|---|
| 20 | 0.69859 | 0.30141 |
| 80 | 0.67409 | 0.32591 |
| 320 | 0.66848 | 0.33152 |

The total is one in each row, and the high part tends to $(1-x)/2=1/3$. The excess of the low part over $2/3$, multiplied by $U/t$ and extrapolated to $t/U=0$, is 0.57739, close to the predicted 0.57735. At $U=20t$ the formula gives $0.66667+0.02887=0.69554$. It misses 0.0031, about 10% of the excess over $2/3$, which is left to higher orders.

The low-energy weight is also no longer the same at all momenta. Its spread over $k$ is 0.00913 at $U=320t$, and it falls by a factor 1.990 when $U$ doubles from $160t$, as a term of order $t/U$ should.

## Why removal hardly leaks

Unless it is fully spin-polarized or otherwise avoids double occupancy, the ground state contains doublons with amplitude of order $t/U$, so one might expect removal to leave the system in a state of energy near $U$ with probability of order $t^2/U^2$. It does not. Write $c=c^0+c^-$ with $c^0=c_{i\sigma}(1-n_{i\bar\sigma})$, which keeps $D$, and $c^-=c_{i\sigma}n_{i\bar\sigma}$, which lowers it by one. After the transformation the operator is $e^Sce^{-S}$, and the high-energy states are those that contain a doublon. The first-order amplitude for reaching them from $|\phi\rangle$ comes from $[T_1,c^0]/U$. But

$$[T,c_{i\sigma}]=-\sum_l h_{il}c_{l\sigma}$$

contains only annihilators, which never raise $D$. Its part that raises $D$ is $[T_1,c^0]$, so this commutator is zero. The doublons in the ground state belong to the dressing of the low-energy states, and they are still part of it after the removal.

At second order $S$ needs an extra part $S_2$ to cancel the raising term $[T_1,T_0]/U$ in the transformed Hamiltonian. Since $[S_2,UD]=-US_2$ for a raising operator, its raising part is $[T_1,T_0]/U^2$. The second-order amplitude is then

$$\frac1{U^2}\left([[T_1,T_0],c^0]+\tfrac12[T_1,[T_1,c^-]]\right).$$

By the Jacobi identity and $[T_1,c^0]=0$, the first term is $[T_1,[T_0,c^0]]$. The part of $[T,c_{i\sigma}]$ that keeps $D$ reads $[T_0,c^0]+[T_1,c^-]=-\sum_lh_{il}c^0_{l\sigma}$, and the right side commutes with $T_1$. Hence $[T_1,[T_0,c^0]]=-[T_1,[T_1,c^-]]$, and the amplitude is $-[T_1,[T_1,c^-]]/(2U^2)$. The leaked weight, averaged over momentum, is the squared norm of the state that this operator makes from $|\phi\rangle$, averaged over the sites $i$. It is at most of order $t^4/U^4$, and it vanishes for a fully polarized state, which has no doublons.

For the ring this operator predicts a leak of $0.20833\,(t/U)^4$, and the Hubbard spectra extrapolate to 0.20834. At $U=320t$ the leak is $1.93\times10^{-11}$. Between $160t$ and $320t$ it falls by a factor 15.5, on the way to 16.

So the high-energy weight is almost all addition: electrons placed on sites that are already occupied. A spectral function that integrates to $(1+x)/2$ has not lost anything through an error. It describes an operator that cannot perform that process, and scaling it up to one would count electrons that the projected model does not contain. The numerical output that follows lists the remaining fillings and values of $U$.

## Numbers as computed

```
ring: L = 6 sites, t = 1.0, J = 0.4 t, antiperiodic
largest error in operator algebra: 0.0e+00
t-J model, weight per spin (momentum average):
  x       removal  addition  total
  0.6667  0.1667   0.6667    0.8333
  0.3333  0.3333   0.3333    0.6667
  0.0000  0.5000   0.0000    0.5000
x = 0.3333: ground energy -4.12876 t, gap in sector 0.55106 t
  k/pi    removal  addition  total
  0.1667  0.6539   0.0127    0.6667
  0.5000  0.1902   0.4764    0.6667
  0.8333  0.1558   0.5108    0.6667
occupied fraction of the weight: 0.5000
Re[z G(z)] at z = 1000i t, k = pi/6: 0.66667
Re[Sigma(z)/z] in ordinary Dyson form: -0.50000
polarized, 2 up 1 down: x = 0.5000, (1+x)/2 = 0.7500
  total weight, spin up: 0.8333
  total weight, spin down: 0.6667
projected kinetic energy, one spin: -1.73205 t
predicted coefficient of t/U: 0.57735
largest element of first-order leak operator: 0.0e+00
predicted coefficient of (t/U)^4 in leak: 0.20833
Hubbard model, x = 1/3, weight per spin, split at |w| = U/2:
  U/t   low      high     total    (low-(1+x)/2)U/t
   20   0.69859  0.30141  1.00000  0.63855
   40   0.68192  0.31808  1.00000  0.61026
   80   0.67409  0.32591  1.00000  0.59422
  160   0.67033  0.32967  1.00000  0.58587
  320   0.66848  0.33152  1.00000  0.58163
last column extrapolated to t/U = 0: 0.57739
removal weight leaked to high energy, U = 320 t: 1.93e-11
  ratio of leaks, U = 160 t to 320 t: 15.508
  leak times (U/t)^4, extrapolated: 0.20834
spread of low weight over k, U = 320 t: 0.00913
  ratio of spreads, U = 160 t to 320 t: 1.990
```
